# Vibrations within a spin-crossing seam from a weighted mixture of state Hessians: a numerical check

```python
"""Vibrations inside the crossing seam of two spin states.
Result under test: at a stationary point of the energy on the seam E1 = E2,
the squared seam frequencies are the eigenvalues of P (w1 H1 + w2 H2) P, where
H1, H2 are mass-weighted Hessians, n is the unit mass-weighted gradient of
E1 - E2, P = 1 - n n^T, s_i = n . grad E_i,
w1 = -s2/(s1 - s2) and w2 = s1/(s1 - s2).
State 1 of the molecule is the singlet, state 2 the triplet.
Atomic units inside; mass-weighted lengths are bohr * sqrt(electron mass).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import null_space
from scipy.optimize import brentq
from scipy.special import airy
from pyscf import gto, scf, mp, cc, lib

lib.num_threads(1)
PC = const.physical_constants
CM = PC['hartree-inverse meter relationship'][0] / 100
EV = PC['Hartree energy in eV'][0]
KELVIN = PC['kelvin-hartree relationship'][0]
ANGSTROM = PC['Bohr radius'][0] * 1e10
AMU = const.atomic_mass / const.electron_mass


def seam_weights(s1, s2):
    return np.array([-s2, s1]) / (s1 - s2)


# ---------- anharmonic models: seam energy and constrained dynamics ----------
def check_model(slopes, seed):
    rng = np.random.default_rng(seed)
    root_m = np.sqrt(np.array([1.0, 2.0, 3.0, 5.0]))
    direction = rng.normal(size=4)
    direction /= np.linalg.norm(direction)
    force = []
    for base in (0.5, 1.0):
        a = 0.05 * rng.normal(size=(4, 4))
        force.append(base * np.eye(4) + a + a.T)
    cubic = 0.4 * rng.normal(size=(2, 4))

    def energy_model(i, y):
        x = y / root_m
        return (slopes[i] * direction @ x + 0.5 * x @ force[i] @ x
                + (cubic[i] @ x)**3)

    def grad_model(i, y):
        x = y / root_m
        return (slopes[i] * direction + force[i] @ x
                + 3 * (cubic[i] @ x)**2 * cubic[i]) / root_m

    def hess_model(i, y):
        x = y / root_m
        h = force[i] + 6 * (cubic[i] @ x) * np.outer(cubic[i], cubic[i])
        return h / np.outer(root_m, root_m)

    origin = np.zeros(4)
    g = [grad_model(i, origin) for i in (0, 1)]
    h = [hess_model(i, origin) for i in (0, 1)]
    n = (g[0] - g[1]) / np.linalg.norm(g[0] - g[1])
    w = seam_weights(g[0] @ n, g[1] @ n)
    tangent = null_space(n[None, :])
    predicted = tangent.T @ (w[0] * h[0] + w[1] * h[1]) @ tangent

    def lift(t):
        def gap(p):
            return energy_model(0, t + p * n) - energy_model(1, t + p * n)
        return t + brentq(gap, -0.05, 0.05, xtol=1e-15) * n

    def seam_energy(q):
        return energy_model(0, lift(tangent @ q))

    step = 2e-3 * np.eye(3)
    direct = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            a, b = step[i], step[j]
            direct[i, j] = (seam_energy(a + b) - seam_energy(a - b)
                            - seam_energy(b - a) + seam_energy(-a - b)
                            ) / (4 * 2e-3**2)
    error = np.abs(direct - predicted).max()
    single = [np.abs(direct - tangent.T @ k @ tangent).max() for k in h]
    assert error < 1e-4, error
    assert min(single) > 0.02, single

    # Newtonian motion with a constraint force along grad(E1 - E2)
    squares, vectors = np.linalg.eigh(predicted)
    assert squares[0] > 0
    omega, mode, amp = np.sqrt(squares[0]), tangent @ vectors[:, 0], 1e-3

    def motion(t, z):
        y, v = z[:4], z[4:]
        g1 = grad_model(0, y)
        d = g1 - grad_model(1, y)
        bend = v @ (hess_model(0, y) - hess_model(1, y)) @ v
        mu = (d @ g1 - bend) / (d @ d)
        return np.concatenate([v, -g1 + mu * d])

    times = np.linspace(0, 2 * np.pi / omega, 41)
    run = solve_ivp(motion, (0, times[-1]),
                    np.concatenate([lift(amp * mode), origin]),
                    t_eval=times, method='DOP853', rtol=1e-9, atol=1e-13)
    assert run.success
    drift = np.abs(mode @ run.y[:4] / amp - np.cos(omega * times)).max()
    assert drift < 0.02, drift
    return w, error, min(single), drift


model_results = {'peaked': check_model((0.9, -0.5), 3),
                 'sloped': check_model((0.9, 0.2), 4)}

# ---------- SiH2 energies: frozen-core MP2 ----------
templates, densities = {}, {}


def energy(spin, coords, basis):
    key = (spin, basis)
    if key not in templates:
        templates[key] = gto.M(atom='Si 0 0 0; H 2 0 2; H -2 0 2',
                               unit='Bohr', basis=basis, spin=spin, verbose=0)
    mol = templates[key].set_geom_(np.array(coords), unit='Bohr',
                                   inplace=False)
    mf = scf.RHF(mol) if spin == 0 else scf.UHF(mol)
    mf.verbose = 0
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-7, 100
    mf.kernel(dm0=densities.get(key))
    assert mf.converged
    densities[key] = np.array(mf.make_rdm1())
    pt = mp.MP2(mf, frozen=5)
    pt.verbose = 0
    pt.kernel()
    return mf.e_tot + pt.e_corr, mf


def geometry(s):
    """s = mean bond length, half bond difference, bond angle."""
    r1, r2, half = s[0] + s[1], s[0] - s[1], s[2] / 2
    return np.array([[0, 0, 0], [r1 * np.sin(half), 0, r1 * np.cos(half)],
                     [-r2 * np.sin(half), 0, r2 * np.cos(half)]])


def internals(flat):
    x = flat.reshape(3, 3)
    a, b = x[1] - x[0], x[2] - x[0]
    ra, rb = np.linalg.norm(a), np.linalg.norm(b)
    return np.array([(ra + rb) / 2, (ra - rb) / 2,
                     np.arccos(a @ b / (ra * rb))])


def derivatives(spin, s, basis):
    """Energy, gradient, Hessian in internals; mirror symmetry is used."""
    h = 0.015

    def e(dr, dv, da):
        return energy(spin, geometry(s + h * np.array([dr, dv, da])), basis)[0]
    e0 = e(0, 0, 0)
    rp, rm, ap, am = e(1, 0, 0), e(-1, 0, 0), e(0, 0, 1), e(0, 0, -1)
    mixed = (e(1, 0, 1) + e(-1, 0, -1) - rp - rm - ap - am + 2 * e0) / 2
    grad = np.array([rp - rm, 0, ap - am]) / (2 * h)
    hess = np.array([[rp + rm - 2 * e0, 0, mixed],
                     [0, 2 * (e(0, 1, 0) - e0), 0],
                     [mixed, 0, ap + am - 2 * e0]]) / h**2
    return e0, grad, hess


SYM = [0, 2]


def find_crossing(s, basis, tol):
    s = np.array(s, float)
    for _ in range(10):
        data = [derivatives(spin, s, basis) for spin in (0, 2)]
        (e1, g1, f1), (e2, g2, f2) = data
        d, a = (g1 - g2)[SYM], g1[SYM]
        lam = a @ d / (d @ d)
        kkt = np.zeros((3, 3))
        kkt[:2, :2] = (f1 - lam * (f1 - f2))[np.ix_(SYM, SYM)]
        kkt[:2, 2], kkt[2, :2] = -d, d
        step = np.linalg.solve(kkt, np.append(-a, e2 - e1))[:2]
        size = np.abs(step).max()
        if size < tol:
            return s, data
        s[SYM] += step * min(1, 0.25 / size)
    raise AssertionError('crossing point not converged')


def analyse(s, data):
    """Seam modes from full nine-dimensional mass-weighted Hessians."""
    x0 = geometry(s).ravel()
    mol = templates[(0, 'def2-svp')]
    root_m = np.sqrt(np.repeat(mol.atom_mass_list(isotope_avg=True), 3) * AMU)
    h = 2e-3
    unit = h * np.eye(9)
    first = np.array([(internals(x0 + u) - internals(x0 - u)) / (2 * h)
                      for u in unit]).T
    second = np.array([[(internals(x0 + u + v) - internals(x0 + u - v)
                         - internals(x0 - u + v) + internals(x0 - u - v))
                        / (4 * h * h) for v in unit] for u in unit])
    g = [first.T @ d[1] / root_m for d in data]
    hs = [(first.T @ d[2] @ first + second @ d[1]) / np.outer(root_m, root_m)
          for d in data]
    dnorm = np.linalg.norm(g[0] - g[1])
    n = (g[0] - g[1]) / dnorm
    slopes = np.array([g[0] @ n, g[1] @ n])
    w = seam_weights(*slopes)
    proj = np.eye(9) - np.outer(n, n)
    mixture = w[0] * hs[0] + w[1] * hs[1]

    def spectrum(k):
        v = np.linalg.eigvalsh(proj @ k @ proj)
        return v[np.argsort(-np.abs(v))]
    full = spectrum(mixture)
    internal_space = (first / root_m).T
    space = np.linalg.svd(proj @ internal_space)[0][:, :2]
    _, vec = np.linalg.eigh(space.T @ mixture @ space)
    modes = (space @ vec).T
    odd = internal_space[:, 1] / np.linalg.norm(internal_space[:, 1])
    modes = modes[np.argsort(np.abs(modes @ odd))]   # symmetric mode first
    if modes[0] @ internal_space[:, 0] < 0:
        modes[0] *= -1                               # positive = stretched
    squares = np.array([m @ mixture @ m for m in modes])
    assert np.allclose(np.sort(squares), np.sort(full[:2]), rtol=1e-4)
    assert squares.min() > 0
    single = np.array([[m @ k @ m for m in modes] for k in hs])
    return dict(x0=x0, root_m=root_m, n=n, dnorm=dnorm, slopes=slopes, w=w,
                modes=modes, omega=np.sqrt(squares),
                single=np.sign(single) * np.sqrt(np.abs(single)),
                rest=np.sqrt(abs(full[2])),
                rest_singlet=np.sqrt(abs(spectrum(hs[0])[2])),
                parallel=np.linalg.norm(proj @ g[0]) / np.linalg.norm(g[0]))


SMALL, LARGE = 'def2-svp', 'def2-tzvp'
s_cross, data = find_crossing([2.80, 0, 2.22], SMALL, 2e-5)
res = analyse(s_cross, data)
omega = res['omega']
assert res['parallel'] < 1e-3
assert res['rest'] * CM < 15
assert res['rest_singlet'] > 5 * res['rest']


# ---------- independent road: energies on the true MP2 seam ----------
def seam_energy(mode, q):
    def gap(p):
        x = res['x0'] + (q * mode + p * res['n']) / res['root_m']
        e1 = energy(0, x.reshape(3, 3), SMALL)[0]
        return e1 - energy(2, x.reshape(3, 3), SMALL)[0], e1
    p_old, (g_old, e_old) = 0.0, gap(0.0)
    if abs(g_old) < 5e-9:
        return e_old
    p = -g_old / res['dnorm']
    for _ in range(12):
        g_new, e_new = gap(p)
        if abs(g_new) < 5e-9:
            return e_new
        p, p_old, g_old = (p - g_new * (p - p_old) / (g_new - g_old), p, g_new)
    raise AssertionError('seam not reached')


e_seam = seam_energy(res['modes'][0], 0.0)
q = 1.5
sym, odd = res['modes']
direct = np.sqrt(np.array([
    seam_energy(sym, q) + seam_energy(sym, -q) - 2 * e_seam,
    2 * (seam_energy(odd, q) - e_seam)]) / q**2)
seam_error = np.abs(direct - omega).max() * CM
single_error = np.abs(res['single'] - direct).max(axis=1) * CM
assert seam_error < 3, seam_error
assert single_error[0] > 3 * seam_error, single_error

# energy at the classical turning points of the harmonic zero-point motion
turn = 1 / np.sqrt(omega)
anharmonic = [(seam_energy(sym, turn[0]) - e_seam) / (omega[0] / 2),
              (seam_energy(sym, -turn[0]) - e_seam) / (omega[0] / 2),
              (seam_energy(odd, turn[1]) - e_seam) / (omega[1] / 2)]

# ---------- spin-orbit size and better correlation at the crossing ----------
test_atom = gto.M(atom='H 0 0 0', basis={'H': [[1, [0.8, 1.0]]]}, spin=1,
                  verbose=0)
with test_atom.with_rinv_origin((0, 0, 0)):
    p_orbit = np.abs(test_atom.intor('int1e_prinvxp', comp=3)).max()
inverse_cube = (quad(lambda r: r * np.exp(-1.6 * r * r), 0, 12)[0]
                / quad(lambda r: r**4 * np.exp(-1.6 * r * r), 0, 12)[0])
assert abs(p_orbit / inverse_cube - 1) < 1e-6

coupled = []
for spin in (0, 2):
    mf = energy(spin, geometry(s_cross), SMALL)[1]
    solver = cc.CCSD(mf, frozen=5)
    solver.verbose = 0
    solver.kernel()
    assert solver.converged
    coupled.append(solver.e_tot + solver.ccsd_t())
cc_gap = coupled[0] - coupled[1]
spin_square = mf.spin_square()[0]
overlap_val, overlap_vec = np.linalg.eigh(mf.get_ovlp())
root_s = (overlap_vec * np.sqrt(overlap_val)) @ overlap_vec.T
dm = np.array(mf.make_rdm1())
occ, orb = np.linalg.eigh(root_s @ (dm[0] - dm[1]) @ root_s)
assert np.allclose(occ[-2:], 1, atol=1e-5)
open_shells = np.linalg.solve(root_s, orb[:, -2:])
with mf.mol.with_rinv_origin(mf.mol.atom_coord(0)):
    orbit = mf.mol.intor('int1e_prinvxp', comp=3)
orbit = np.einsum('ai,kab,bj->kij', open_shells, orbit, open_shells)
spin_orbit = (const.fine_structure**2 / 2 * mf.mol.atom_charge(0)
              * np.linalg.norm(orbit[:, 0, 1]) / np.sqrt(2))

# ---------- thermal tunnelling across two linear potentials ----------
temperature = 900.0
beta = 1 / (KELVIN * temperature)
s1, s2 = res['slopes']
inverse_slope = abs(1 / s1 - 1 / s2)
tunnelling = np.exp(beta**3 / (24 * inverse_slope**2))
airy_energy = 1 / (2**(1 / 3) * inverse_slope**(2 / 3))
pa = beta * airy_energy
integral = quad(lambda t: np.exp(pa * t) * airy(t)[0]**2,
                -40 / pa, 15 + pa**2, limit=1000)[0]
assert abs(integral * 2 * np.sqrt(np.pi * pa) / tunnelling - 1) < 1e-4

# ---------- singlet minimum, then the larger basis ----------
s_min = np.array([2.87, 0, 1.61])
for _ in range(8):
    e_min, g_min, f_min = derivatives(0, s_min, SMALL)
    step = -np.linalg.solve(f_min[np.ix_(SYM, SYM)], g_min[SYM])
    if np.abs(step).max() < 1e-3:
        break
    s_min[SYM] += step
else:
    raise AssertionError('singlet minimum not converged')
s_large, data_large = find_crossing(s_cross, LARGE, 1e-3)
res_large = analyse(s_large, data_large)

zpe = omega.sum() / 2
zpe_single = res['single'].sum(axis=1) / 2
factor = np.exp(-beta * (zpe_single - zpe))


def show(label, value, unit=''):
    print(f'{label}: {value} {unit}'.rstrip())


for name, (w, err, one, drift) in model_results.items():
    show(f'{name} model, weights w1 w2', f'{w[0]:.4f} {w[1]:.4f}')
    show(f'{name} model, Hessian error of mixture', f'{err:.1e}', 'a.u.')
    show(f'{name} model, smaller single-state error', f'{one:.3f}', 'a.u.')
    show(f'{name} model, trajectory error / amplitude', f'{drift:.1e}')
print('SiH2, frozen-core MP2/def2-SVP, state 1 singlet, state 2 triplet')
show('singlet minimum, bond length', f'{s_min[0]*ANGSTROM:.4f}', 'angstrom')
show('singlet minimum, angle', f'{np.degrees(s_min[2]):.2f}', 'degree')
show('crossing, bond length', f'{s_cross[0]*ANGSTROM:.4f}', 'angstrom')
show('crossing, angle', f'{np.degrees(s_cross[2]):.2f}', 'degree')
show('crossing above singlet minimum', f'{(e_seam-e_min)*EV:.4f}', 'eV')
show('triplet UHF <S^2> at crossing', f'{spin_square:.4f}')
show('mass-weighted slope s1 (singlet)', f'{s1:.4e}', 'a.u.')
show('mass-weighted slope s2 (triplet)', f'{s2:.4e}', 'a.u.')
show('weight w1 (singlet)', f'{res["w"][0]:.4f}')
show('weight w2 (triplet)', f'{res["w"][1]:.4f}')
for k, name in enumerate(('symmetric', 'antisymmetric')):
    show(f'{name} seam mode, mixture', f'{omega[k]*CM:.1f}', 'cm^-1')
    show(f'{name} seam mode, direct seam energies',
         f'{direct[k]*CM:.1f}', 'cm^-1')
    show(f'{name} seam mode, singlet Hessian only',
         f'{res["single"][0, k]*CM:.1f}', 'cm^-1')
    show(f'{name} seam mode, triplet Hessian only',
         f'{res["single"][1, k]*CM:.1f}', 'cm^-1')
    show(f'{name} seam mode, shift to def2-TZVP',
         f'{(res_large["omega"][k]-omega[k])*CM:+.1f}', 'cm^-1')
show('largest of 7 null modes, mixture', f'{res["rest"]*CM:.2f}', 'cm^-1')
show('third-largest |mode|, singlet Hessian with only n removed',
     f'{res["rest_singlet"]*CM:.1f}', 'cm^-1')
show('seam zero-point energy, mixture', f'{zpe*CM:.1f}', 'cm^-1')
show('temperature', f'{temperature:.0f}', 'K')
show('zero-point Boltzmann factor error, singlet only', f'{factor[0]:.4f}')
show('zero-point Boltzmann factor error, triplet only', f'{factor[1]:.4f}')
show('crossing angle shift to def2-TZVP',
     f'{np.degrees(s_large[2]-s_cross[2]):+.2f}', 'degree')
show('crossing bond shift to def2-TZVP',
     f'{(s_large[0]-s_cross[0])*ANGSTROM:+.4f}', 'angstrom')
show('weight w1 shift to def2-TZVP', f'{res_large["w"][0]-res["w"][0]:+.4f}')
show('CCSD(T)/def2-SVP E1-E2 at MP2 crossing', f'{cc_gap*EV:+.4f}', 'eV')
show('spin-orbit coupling, bare Si estimate', f'{spin_orbit*CM:.1f}', 'cm^-1')
show('Airy energy of the crossing', f'{airy_energy*CM:.1f}', 'cm^-1')
show('tunnelling factor if both states were linear', f'{tunnelling:.4f}')
show('seam/harmonic energy, symmetric stretched', f'{anharmonic[0]:.3f}')
show('seam/harmonic energy, symmetric compressed', f'{anharmonic[1]:.3f}')
show('seam/harmonic energy, antisymmetric', f'{anharmonic[2]:.3f}')
print('finished without a failed check')
```

Output:

```
peaked model, weights w1 w2: 0.3571 0.6429
peaked model, Hessian error of mixture: 5.2e-07 a.u.
peaked model, smaller single-state error: 0.140 a.u.
peaked model, trajectory error / amplitude: 3.1e-04
sloped model, weights w1 w2: -0.2857 1.2857
sloped model, Hessian error of mixture: 4.6e-06 a.u.
sloped model, smaller single-state error: 0.143 a.u.
sloped model, trajectory error / amplitude: 4.6e-05
SiH2, frozen-core MP2/def2-SVP, state 1 singlet, state 2 triplet
singlet minimum, bond length: 1.5162 angstrom
singlet minimum, angle: 92.39 degree
crossing, bond length: 1.4744 angstrom
crossing, angle: 121.86 degree
crossing above singlet minimum: 0.6020 eV
triplet UHF <S^2> at crossing: 2.0058
mass-weighted slope s1 (singlet): 1.0657e-03 a.u.
mass-weighted slope s2 (triplet): 9.0249e-05 a.u.
weight w1 (singlet): -0.0925
weight w2 (triplet): 1.0925
symmetric seam mode, mixture: 2132.1 cm^-1
symmetric seam mode, direct seam energies: 2132.3 cm^-1
symmetric seam mode, singlet Hessian only: 2045.1 cm^-1
symmetric seam mode, triplet Hessian only: 2124.9 cm^-1
symmetric seam mode, shift to def2-TZVP: -9.0 cm^-1
antisymmetric seam mode, mixture: 2366.3 cm^-1
antisymmetric seam mode, direct seam energies: 2366.5 cm^-1
antisymmetric seam mode, singlet Hessian only: 2366.1 cm^-1
antisymmetric seam mode, triplet Hessian only: 2366.3 cm^-1
antisymmetric seam mode, shift to def2-TZVP: +4.5 cm^-1
largest of 7 null modes, mixture: 1.34 cm^-1
third-largest |mode|, singlet Hessian with only n removed: 803.5 cm^-1
seam zero-point energy, mixture: 2249.2 cm^-1
temperature: 900 K
zero-point Boltzmann factor error, singlet only: 1.0723
zero-point Boltzmann factor error, triplet only: 1.0058
crossing angle shift to def2-TZVP: +3.35 degree
crossing bond shift to def2-TZVP: -0.0069 angstrom
weight w1 shift to def2-TZVP: -0.1055
CCSD(T)/def2-SVP E1-E2 at MP2 crossing: -0.2075 eV
spin-orbit coupling, bare Si estimate: 100.8 cm^-1
Airy energy of the crossing: 371.8 cm^-1
tunnelling factor if both states were linear: 1.0177
seam/harmonic energy, symmetric stretched: 0.874
seam/harmonic energy, symmetric compressed: 1.151
seam/harmonic energy, antisymmetric: 1.010
finished without a failed check
```
